# Smoothed conductance steps of a saddle-shaped filament neck: a numerical check

```python
"""
Result under test: a saddle-shaped filament neck
    V = V0 - m wx^2 x^2 / 2 + m wp^2 (y^2 + z^2) / 2
has conductance G = (2e^2/h) * sum_N (N+1) T_N, with
    T_N = 1 / (1 + exp(-2 pi (E - E_N) / (hbar wx))),
    E_N = V0 + (N+1) hbar wp.
Symbols: m effective mass, wx longitudinal and wp transverse angular
frequency, E electron energy, E_0 top of the lowest subband,
eps = (E - E_N)/(hbar wx), xi = x sqrt(m wx/hbar).
Energies are in eV and lengths in nm unless a name says otherwise.
"""
import numpy as np
import mpmath as mp
from scipy import constants as const
from scipy.integrate import solve_ivp, quad, simpson
from scipy.optimize import brentq
from scipy.special import expit, eval_genlaguerre, gammaln

# ---------- inputs of the example (rough values for a HfO2 filament) ----------
mass_ratio = 0.4
barrier_height = 0.5        # barrier top above Fermi level, closed state
barrier_thickness = 1.8     # at the Fermi level, closed state
waist_radius = 0.45         # ground-state density falls as exp(-r^2/b^2)
temperature = 358.0         # K
read_bias = 0.1             # V
series_resistance = 1000.0  # ohm
band_edge = 2.0             # oxide conduction band above Fermi level
radius_growth = 1.9         # wide part of filament / waist

hbar2_over_m = (const.hbar**2 / (mass_ratio * const.m_e)
                / const.e * 1e18)                      # eV nm^2
curv = np.sqrt(8 * barrier_height * hbar2_over_m) / barrier_thickness
trans = hbar2_over_m / waist_radius**2
kT = const.k * temperature / const.e
G0 = 2 * const.e**2 / const.h


def step(delta):
    """Derived transmission at energy delta above a subband top."""
    return expit(2 * np.pi * np.asarray(delta) / curv)


def saddle_conductance(delta):
    """Conductance in units of 2e^2/h; delta = E - E_0."""
    return sum((n + 1) * step(delta - n * trans) for n in range(8))


# ---------- test: direct integration of the wave equation ----------
def integrate_wave(eps, far=15.0):
    """Transmission and reflection with improved semiclassical end waves."""
    k = np.sqrt(far**2 + 2 * eps)
    slope_right = far / k / (2 * k)
    start = 1 / np.sqrt(k) + 0j
    sol = solve_ivp(lambda x, f: [f[1], -(x * x + 2 * eps) * f[0]],
                    (far, -far), [start, (1j * k - slope_right) * start],
                    method="DOP853", rtol=1e-9, atol=1e-11)
    psi, dpsi = sol.y[:, -1]
    slope_left = -slope_right
    incident = (dpsi + (1j * k + slope_left) * psi) / (2j * k)
    reflected = psi - incident
    return 1 / (abs(incident)**2 * k), abs(reflected / incident)**2


wave_error = 0.0
for eps in (-0.6, -0.2, 0.0, 0.3, 0.7):
    t_num, r_num = integrate_wave(eps)
    wave_error = max(wave_error, abs(t_num - expit(2 * np.pi * eps)))
    assert abs(r_num / t_num / np.exp(-2 * np.pi * eps) - 1) < 2e-3
    assert abs(t_num + r_num - 1) < 1e-5
assert wave_error < 5e-5
eps10 = brentq(lambda e: integrate_wave(e)[0] - 0.1, -0.6, 0, xtol=1e-6)
eps90 = brentq(lambda e: integrate_wave(e)[0] - 0.9, 0, 0.6, xtol=1e-6)
rise_factor = np.log(81) / (2 * np.pi)
assert abs(eps90 - eps10 - rise_factor) < 3e-4

# ---------- test: exact integral solution and its wave amplitudes ----------
mp.mp.dps = 50
eps_mp = mp.mpf("0.3")


def exact_wave(xi):
    """Integral along s = exp(i pi/4) v^2, where it converges fast."""
    turn = mp.exp(1j * mp.pi / 4)
    front = 2 * mp.exp(1j * mp.pi / 4 * (mp.mpf(1) / 2 - 1j * eps_mp))

    def integrand(v):
        if v == 0:
            return mp.mpc(0)
        return (mp.exp(-2j * eps_mp * mp.log(v))
                * mp.exp(-v**4 / 2 + 1j * mp.sqrt(2) * xi * turn * v**2))
    return (front * mp.exp(1j * xi**2 / 2)
            * mp.quad(integrand, [0, 1, 2, 3, 4, 5, 6]))


point, dx = mp.mpf("0.7"), mp.mpf("1e-6")
left, mid, right = [exact_wave(point + j * dx) for j in (-1, 0, 1)]
residual = (left - 2 * mid + right) / dx**2 + (point**2 + 2 * eps_mp) * mid
assert abs(residual) < 1e-8

gam = mp.gamma(mp.mpf(1) / 2 - 1j * eps_mp)
amp_C = mp.exp(1j * mp.pi / 4 + mp.pi * eps_mp / 2) * gam
amp_B = mp.exp(-1j * mp.pi / 4 - mp.pi * eps_mp / 2) * gam
amp_A = mp.sqrt(2 * mp.pi) * mp.exp(1j * mp.pi / 4)
for dist in (mp.mpf(6), mp.mpf(12)):
    scale = mp.sqrt(2) * dist
    out = mp.exp(1j * dist**2 / 2 + 1j * eps_mp * mp.log(scale))
    root = mp.sqrt(scale)
    # leading asymptotic forms leave relative errors of order 1/xi^2
    assert abs(exact_wave(dist) * root - amp_C * out) * dist**2 < 1
    assert abs(exact_wave(-dist) * root - amp_B * out
               - amp_A * mp.conj(out)) * dist**2 < 1

# ---------- test: conductance quantum from an explicit sum over states ----------
ring = 1e-4                                            # m
fermi, window = 1.0 * const.e, 0.1 * const.e           # J
k_all = 2 * np.pi * np.arange(1, 200000) / ring
e_all = (const.hbar * k_all)**2 / (2 * const.m_e)
inside = (e_all > fermi) & (e_all < fermi + window)
current = 2 * const.e / ring * np.sum(const.hbar * k_all[inside] / const.m_e)
assert abs(current / (G0 * 0.1) - 1) < 2e-3


# ---------- coupled-mode lattice calculation of the full neck ----------
def lattice_transmission(blocks, energies, hop):
    """Total transmission of a chain of transverse blocks, uniform leads."""
    energies = np.asarray(energies, float)
    eye = np.eye(blocks.shape[1])
    levels, vecs = np.linalg.eigh(blocks[0])
    c = 1 - (energies[:, None] - levels) / (2 * hop)
    root = np.sqrt(np.abs(1 - c**2))
    phase = np.where(np.abs(c) <= 1, c + 1j * root, c - root)
    sigma = -hop * np.einsum("ij,ej,kj->eik", vecs, phase, vecs)
    gamma = 1j * (sigma - np.conj(np.swapaxes(sigma, 1, 2)))
    base = (energies[:, None, None] - 2 * hop) * eye
    last = len(blocks) - 1
    green = prop = None
    for i, block in enumerate(blocks):
        inverse = base - block - (sigma if i == 0 else hop**2 * green)
        if i == last:
            inverse = inverse - sigma
        green = np.linalg.inv(inverse)
        prop = green if i == 0 else -hop * green @ prop
    dagger = np.conj(np.swapaxes(prop, 1, 2))
    return np.trace(gamma @ prop @ gamma @ dagger, axis1=1, axis2=2).real


def neck_conductance(energies, x, offset, freq, basis_freq, size):
    """Sum over angular momenta 0, +-1, +-2; freq is hbar*wp at each x."""
    hop = hbar2_over_m / (2 * (x[1] - x[0])**2)
    total = 0.0
    n = np.arange(size)
    for ang, weight in ((0, 1), (1, 2), (2, 2)):
        side = -np.sqrt((n[:-1] + 1.0) * (n[:-1] + ang + 1.0))
        r2 = np.diag(2.0 * n + ang + 1) + np.diag(side, 1) + np.diag(side, -1)
        kinetic = basis_freq * np.diag(2.0 * n + ang + 1)
        strength = 0.5 * basis_freq * ((freq / basis_freq)**2 - 1)
        blocks = (kinetic + strength[:, None, None] * r2
                  + offset[:, None, None] * np.eye(size))
        total = total + weight * lattice_transmission(blocks, energies, hop)
    return total


def symmetric_grid(extent, spacing):
    half = int(round(extent / spacing))
    return spacing * np.arange(-half, half + 1)


# deep, slowly flattening saddle; transverse basis deliberately mismatched
depth = 8.0
length = 0.5 * barrier_thickness * np.sqrt(depth / barrier_height)
x = symmetric_grid(5 * length, 0.025)
deltas = np.array([-0.25, 0.0, 0.2, 0.5 * trans, trans, 1.5 * trans,
                   2 * trans])
full = neck_conductance(trans + deltas, x, -depth * np.tanh(x / length)**2,
                        np.full(len(x), trans), 0.75 * trans, 8)
saddle_error = np.max(np.abs(full - saddle_conductance(deltas)))
# the finite depth shifts each step slightly, three times over in the third
assert saddle_error < 0.03

# widening neck: the barrier comes from the confinement alone
wide = trans / radius_growth**2
drop = trans - wide
neck_length = 0.5 * barrier_thickness * np.sqrt(drop / barrier_height)
x = symmetric_grid(6 * neck_length, 0.025)
profile = trans - drop * np.tanh(x / neck_length)**2
table = np.array([-barrier_height, -barrier_height / 2, 0.0,
                  barrier_height / 2, 0.5 * trans, trans, 1.3 * trans])
middle = np.sqrt(trans * wide)
zero = np.zeros(len(x))
neck = neck_conductance(trans + table, x, zero, profile, middle, 18)
smaller = neck_conductance(trans + table, x, zero, profile, middle, 14)
assert np.allclose(neck, smaller, rtol=5e-3, atol=0)
saddle = saddle_conductance(table)
hop = hbar2_over_m / (2 * (x[1] - x[0])**2)
lowest_only = lattice_transmission(profile[:, None, None],
                                   [trans - barrier_height], hop)[0]
assert 0.9 < neck[4] < 1.1
assert neck[0] < saddle[0] and lowest_only < saddle[0]
# barrier shape, not the change of the transverse functions along the neck,
# must explain most of the closed-state gap
assert (abs(np.log(neck[0] / lowest_only))
        < 0.5 * abs(np.log(neck[0] / saddle[0])))

# ---------- temperature ----------
u = np.linspace(-40, 40, 2001)
thermal_weight = 0.25 / np.cosh(u / 2)**2


def thermal_step(delta):
    delta = np.atleast_1d(delta)
    return simpson(step(delta[:, None] + kT * u) * thermal_weight,
                   x=u, axis=1)


z = np.linspace(0, 3, 1501)
rms_numeric = np.sqrt(4 * simpson(z * (1 - thermal_step(z)), x=z))
rms_cold_numeric = np.sqrt(4 * simpson(z * (1 - step(z)), x=z))
rms_cold = curv / np.sqrt(12)
rms_warm = np.pi / np.sqrt(3) * np.hypot(curv / (2 * np.pi), kT)
assert abs(rms_cold_numeric / rms_cold - 1) < 1e-3
assert abs(rms_numeric / rms_warm - 1) < 1e-3
closed = float(step(-barrier_height))
thermal_gain = thermal_step(-barrier_height)[0] / closed


# ---------- bias ----------
def biased_step(delta, bias):
    """Mean transmission for Fermi levels at delta +- bias/2."""
    a = 2 * np.pi / curv
    return (np.logaddexp(0, a * (delta + bias / 2))
            - np.logaddexp(0, a * (delta - bias / 2))) / (a * bias)


for delta in (-barrier_height, 0.1):
    mean = quad(step, delta - read_bias / 2, delta + read_bias / 2,
                epsabs=1e-13)[0] / read_bias
    assert abs(biased_step(delta, read_bias) / mean - 1) < 1e-6
bias_gain = biased_step(-barrier_height, read_bias) / closed

# ---------- finite oxide walls ----------
cap = band_edge + trans      # wall height above V0 when E_F = E_0
q = np.linspace(0, 150, 30001)
excess = np.maximum(0.5 * trans * q - cap, 0)
wall_shift = []
for ang in (0, 1):
    basis = np.array([np.exp(0.5 * (gammaln(n + 1) - gammaln(n + ang + 1))
                             - q / 2) * q**(ang / 2)
                      * eval_genlaguerre(n, ang, q) for n in range(25)])
    overlap = simpson(basis[:, None] * basis[None], x=q, axis=2)
    assert np.allclose(overlap, np.eye(25), atol=1e-5)
    lowering = simpson(basis[:, None] * basis[None] * excess, x=q, axis=2)
    ham = trans * np.diag(2.0 * np.arange(25) + ang + 1) - lowering
    wall_shift.append(np.linalg.eigvalsh(ham)[0] - (ang + 1) * trans)
assert max(wall_shift) < 0

# ---------- output ----------
print(f"effective mass (input): {mass_ratio:.2f} m_e")
print(f"closed-state barrier height (input): {barrier_height:.2f} eV")
print(f"barrier thickness at Fermi level (input): {barrier_thickness:.2f} nm")
print(f"waist radius b (input): {waist_radius:.2f} nm")
print(f"hbar^2/m: {hbar2_over_m:.4f} eV nm^2")
print(f"longitudinal curvature energy hbar wx: {curv:.4f} eV")
print(f"transverse energy hbar wp: {trans:.4f} eV")
print(f"ratio wp/wx: {trans / curv:.3f}")
print(f"conductance quantum 2e^2/h: {G0 * 1e6:.3f} uS")
print(f"its inverse: {1 / G0 / 1e3:.3f} kohm")
print(f"10-90 % rise / (hbar wx), formula: {rise_factor:.4f}")
print(f"10-90 % rise / (hbar wx), wave equation: {eps90 - eps10:.4f}")
print(f"10-90 % rise of first step: {rise_factor * curv:.4f} eV")
print(f"rms width of first step at 0 K: {rms_cold:.4f} eV")
print(f"largest error of T against wave equation: {wave_error:.1e}")
print(f"largest error of G, separable deep saddle: {saddle_error:.4f} (2e^2/h)")
print(f"closed-state transmission, saddle: {closed:.3e}")
print(f"closed-state resistance, saddle: {1 / (G0 * closed) / 1e6:.2f} Mohm")
print("E - E_0 (eV) | G saddle | G widening neck, both in 2e^2/h")
for d, g_s, g_n in zip(table, saddle, neck):
    print(f"  {d:7.4f} | {g_s:.5f} | {g_n:.5f}")
print(f"filament radius growth away from waist (input): {radius_growth:.2f}")
print(f"length L of the widening neck: {neck_length:.3f} nm")
print(f"lowest-subband drop in the widening neck: {drop:.4f} eV")
print(f"closed state, lowest subband of neck alone: {lowest_only:.3e}")
print(f"closed state, saddle / widening neck: {saddle[0] / neck[0]:.2f}")
print(f"temperature (input): {temperature:.0f} K, kT = {kT:.4f} eV")
print(f"rms width of first step at this temperature, saddle: {rms_warm:.4f} eV")
print(f"closed-state gain from temperature, saddle: factor {thermal_gain:.3f}")
print(f"read bias (input): {read_bias:.2f} V")
print(f"closed-state gain from bias, saddle: factor {bias_gain:.3f}")
print(f"series resistance (input): {series_resistance / 1e3:.2f} kohm")
print(f"first plateau with it: {1 / (1 + G0 * series_resistance):.3f} (2e^2/h)")
print(f"oxide band edge above Fermi level (input): {band_edge:.2f} eV")
print(f"finite-wall shift, first subband: {wall_shift[0] * 1e3:.2f} meV")
print(f"finite-wall shift, second subband: {wall_shift[1] * 1e3:.2f} meV")
print("all assertions hold")
```

It prints:

```
effective mass (input): 0.40 m_e
closed-state barrier height (input): 0.50 eV
barrier thickness at Fermi level (input): 1.80 nm
waist radius b (input): 0.45 nm
hbar^2/m: 0.1905 eV nm^2
longitudinal curvature energy hbar wx: 0.4850 eV
transverse energy hbar wp: 0.9407 eV
ratio wp/wx: 1.940
conductance quantum 2e^2/h: 77.481 uS
its inverse: 12.906 kohm
10-90 % rise / (hbar wx), formula: 0.6994
10-90 % rise / (hbar wx), wave equation: 0.6994
10-90 % rise of first step: 0.3392 eV
rms width of first step at 0 K: 0.1400 eV
largest error of T against wave equation: 4.9e-06
largest error of G, separable deep saddle: 0.0177 (2e^2/h)
closed-state transmission, saddle: 1.534e-03
closed-state resistance, saddle: 8.41 Mohm
E - E_0 (eV) | G saddle | G widening neck, both in 2e^2/h
  -0.5000 | 0.00153 | 0.00019
  -0.2500 | 0.03772 | 0.03131
   0.0000 | 0.50001 | 0.57608
   0.2500 | 0.96254 | 0.96780
   0.4704 | 1.00225 | 1.01496
   0.9407 | 2.00001 | 2.11591
   1.2230 | 2.95025 | 2.89285
filament radius growth away from waist (input): 1.90
length L of the widening neck: 1.050 nm
lowest-subband drop in the widening neck: 0.6801 eV
closed state, lowest subband of neck alone: 2.558e-04
closed state, saddle / widening neck: 8.13
temperature (input): 358 K, kT = 0.0309 eV
rms width of first step at this temperature, saddle: 0.1508 eV
closed-state gain from temperature, saddle: factor 1.317
read bias (input): 0.10 V
closed-state gain from bias, saddle: factor 1.071
series resistance (input): 1.00 kohm
first plateau with it: 0.928 (2e^2/h)
oxide band edge above Fermi level (input): 2.00 eV
finite-wall shift, first subband: -1.19 meV
finite-wall shift, second subband: -11.51 meV
all assertions hold
```
